# Self-interaction and the 4f and 5d levels of ytterbium and mercury: a program that tests the result

```python
# Under test: in Yb (X=4f) and Hg (X=5d), D = eps_6s - eps_X from LDA is below the removal-energy gap
# I_X - I_6s (spin-polarized Delta-SCF); the self-interaction shift delta = <v_H[n_i]+v_xc[n_i,0]>
# = 2U + (4/3)Ex + <v_c>, for spherically averaged n_i, is larger for X than for 6s; Perdew-Zunger (PZ) opens D; exchange-only KLI
# changes D less, and its constants C_a = vbar_a - ubar_a separate its levels from the Fock
# expectation values at the same orbitals. Atomic units inside, P = r R,
# scalar ZORA kinetic operator p K p with K = c^2/(2c^2 - V) frozen at the neutral LDA potential.
import numpy as np
from scipy.linalg import eigvalsh_tridiagonal, eigh
from scipy.linalg.lapack import dgtsv
from scipy.special import eval_legendre
from scipy.constants import physical_constants as pc, alpha
from pyscf import gto
from pyscf.dft import libxc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10
C = 1/alpha
XC, XONLY = 'LDA_X,LDA_C_PW', 'LDA_X,'
NFINE, NCOARSE, RMIN, RMAX = 3000, 1500, 1e-5, 35.0

def set_grid(n):
    global r, rm, w, h, r3
    x, h = np.linspace(np.log(RMIN), np.log(RMAX), n, retstep=True)
    r, rm = np.exp(x), np.exp(x + h/2)
    w, r3 = h*r, r**3

def kinetic(V=None):
    if V is None:
        return 0.5*rm/h**2, 0.5*r
    rV = r*V
    Vm = np.append(0.5*(rV[1:] + rV[:-1]), rV[-1])/rm
    return C*C/(2*C*C - Vm)*rm/h**2, C*C/(2*C*C - V)*r

def solve(kin, l, nodes, V, R0):
    kh, kr = kin
    pot = l*(l + 1)*kr + V*r3
    diag = pot + kh
    diag[1:] += kh[:-1]
    off = -kh[:-1]
    def rq(R):
        return (kh[:-1] @ np.diff(R)**2 + kh[-1]*R[-1]**2 + pot @ R**2)/(r3 @ R**2)
    def refine(R, e, fixed):
        for it in range(fixed + 8):
            x, info = dgtsv(off, diag - e*r3, off, r3*R)[3:]
            x = x.ravel()
            if info != 0 or not np.isfinite(x).all():
                break
            x = x/np.abs(x).max()
            R = x/np.sqrt(h*(r3 @ x**2))
            if it >= fixed:
                old, e = e, rq(R)
                if abs(e - old) < 1e-7*max(1.0, abs(e)):
                    break
        P = R*r
        sg = np.sign(P[np.abs(P) > 1e-6*np.abs(P).max()])
        return rq(R), R, int((sg[1:] != sg[:-1]).sum())
    if R0.any():
        e, R, nn = refine(R0, rq(R0), 0)
        if nn == nodes:
            return e, R
    e = eigvalsh_tridiagonal(diag/r3, off/np.sqrt(r3[1:]*r3[:-1]), select='i',
                             select_range=(nodes, nodes), tol=1e-9, lapack_driver='stebz')[0]
    e, R, nn = refine(np.ones_like(r), e, 2)
    assert nn == nodes
    return e, R

def yk(f, k):  # integral of f(r') r_<^k / r_>^(k+1) dr', with the kink correction
    t = f*(w/r**(k + 1))
    return (np.cumsum(f*(w*r**k), axis=-1)/r**(k + 1)
            + (np.cumsum(t[..., ::-1], axis=-1)[..., ::-1] - t)*r**k - h*h*(2*k + 1)/12*f)

def lsda(nu, nd, code):
    exc, vxc = libxc.eval_xc(code, np.array([nu, nd]), spin=1, deriv=1)[:2]
    return exc, np.asarray(vxc[0]).T

def self_terms(P2, code):  # v_H[n_i], v_xc[n_i,0], energy per particle
    n = P2/(4*np.pi*r*r)
    m = n > 1e-14
    v, ex = np.zeros_like(n), np.zeros_like(n)
    a, b = lsda(n[m], np.zeros(m.sum()), code)
    ex[m], v[m] = a, b[0]
    return yk(P2, 0), v, ex

gx, gw = np.polynomial.legendre.leggauss(12)
def exchange(P, ls):  # returns P_a^2 u_a for closed shells
    out = np.zeros_like(P)
    for k in range(2*max(ls) + 1):
        pairs = [(a, b) for a in range(len(ls)) for b in range(a, len(ls))
                 if abs(ls[a] - ls[b]) <= k <= ls[a] + ls[b] and (ls[a] + ls[b] + k) % 2 == 0]
        if not pairs:
            continue
        W = np.zeros((len(ls), len(pairs)))
        for j, (a, b) in enumerate(pairs):
            c3 = 0.5*gw @ (eval_legendre(ls[a], gx)*eval_legendre(k, gx)*eval_legendre(ls[b], gx))
            W[a, j], W[b, j] = c3*(2*ls[b] + 1), c3*(2*ls[a] + 1)
        prod = P[[a for a, b in pairs]]*P[[b for a, b in pairs]]
        out -= W @ (prod*yk(prod, k))
    return out

def kli(P, ls, ref):
    g, P2, P2u, tiny = 2*np.array(ls) + 1.0, P*P, exchange(P, ls), 1e-25
    ubar, rho = P2u @ w, g @ P2 + tiny
    vs, om = (g @ P2u - tiny/r)/rho, g[:, None]*P2/rho
    M, rhs = (P2*w) @ om.T, (P2*w) @ vs - ubar
    keep = [a for a in range(len(ls)) if a != ref]
    const = np.zeros(len(ls))
    const[keep] = np.linalg.solve(np.eye(len(keep)) - M[np.ix_(keep, keep)], rhs[keep])
    return vs + const @ om, const, ubar, g @ ubar

def scf(Z, shells, occ, mode, kin, v, R=None, tol=1e-6):  # occ: per spin; kin None: K follows v
    ns, no = occ.shape
    ls = [l for n, l in shells]
    R = np.zeros((ns, no, r.size)) if R is None else R.copy()
    e, hist, best = np.zeros((ns, no)), [], None
    for it in range(200):
        kn = kinetic(-Z/r + v[0]) if kin is None else kin
        for s in range(ns):
            for a, (n, l) in enumerate(shells):
                e[s, a], R[s, a] = solve(kn, l, n - l - 1, -Z/r + v[a if mode == 'pz' else s], R[s, a])
        P2 = (R*r)**2
        rho = np.einsum('sa,san->sn', occ, P2)
        tot = rho[0] + rho[-1]
        vh = yk(tot, 0)
        if mode == 'kli':
            vx, _, _, Exc = kli(R[0]*r, ls, no - 1)
            vout = (vh + vx)[None]
        else:
            exc, vxc = lsda(rho[0]/(4*np.pi*r*r), rho[-1]/(4*np.pi*r*r), XONLY if mode == 'ldax' else XC)
            Exc, vout = w @ (exc*tot), vh + vxc[:ns]
            if mode == 'pz':
                sh, sx, _ = self_terms(P2[0], XC)
                vout = vout - sh - sx
        res = vout - v
        err = ((P2*np.abs(res[None] if mode == 'pz' else res[:, None, :])) @ w).max()
        if err < tol:
            E = np.nan if mode == 'pz' else (2/ns*((occ*e).sum() - ((rho*v) @ w).sum())
                                             + 0.5*w @ (vh*tot) + Exc)
            return dict(e=e, R=R, v=v, E=E, kin=kn)
        if it == 0:
            metric = r*np.sqrt(w*(P2[0] if mode == 'pz' else P2[0].sum(0)[None]))
        f = (res*metric).ravel()
        nrm = np.linalg.norm(f)
        if best is None or nrm < best[0]:
            best = (nrm, v, res)
        if nrm > 5*best[0]:
            hist, v = [], best[1] + 0.05*best[2]
            continue
        vb, rb, beta = v, res, 0.15
        if it >= 2 and hist:  # Anderson mixing
            dF = np.array([f - q[2] for q in hist])
            sc = np.linalg.norm(dF, axis=1) + 1e-300
            dF /= sc[:, None]
            gam = np.linalg.lstsq(dF @ dF.T, dF @ f, rcond=1e-12)[0]/sc
            vb = v - sum(g*(v - q[0]) for g, q in zip(gam, hist))
            rb = res - sum(g*(res - q[1]) for g, q in zip(gam, hist))
            beta = 0.3
        hist = (hist + [(v, res, f)])[-6:]
        v = vb + beta*rb
    raise AssertionError('SCF not converged: ' + mode)

def guess(Z):
    return ((Z - 1)*(1 - 1/(1 + 0.53625*r*Z**(1/3)/0.8853)**2)/r)[None]

set_grid(NFINE)
print(f"hartree = {EV:.5f} eV, bohr = {ANG:.6f} angstrom, c = {C:.4f} a.u.")
print(f"log grid: {NFINE} points, {RMIN*ANG:.2e} to {RMAX*ANG:.2f} angstrom")
for n in (1, 6):
    Z = 80
    ed = C*C*((1 + (Z/C/(n - 1 + np.sqrt(1 - (Z/C)**2)))**2)**-0.5 - 1)
    ez, eg = ed/(1 + ed/(2*C*C)), solve(kinetic(-Z/r), 0, n - 1, -Z/r, 0*r)[0]
    assert abs(eg/ez - 1) < 5e-4
    print(f"Z=80 ion {n}s ZORA: grid {eg*EV:.1f} eV, from Dirac {ez*EV:.1f} eV")
for Z in (1, 3):
    P2 = 4*Z**3*r*r*np.exp(-2*Z*r)
    sh, sx, ex = self_terms(P2, XONLY)
    exa = -81/256*(6/np.pi**2)**(1/3)*Z
    f0, ex0, vx0 = w @ (P2*sh), w @ (P2*ex), w @ (P2*sx)
    assert abs(f0 - 5*Z/8) < 1e-6 and abs(ex0 - exa) < 1e-6 and abs(vx0 - 4*exa/3) < 1e-6
    print(f"1s Z={Z}: U {f0/2*EV:.3f}, Ex {ex0*EV:.3f}, U+Ex {(f0/2+ex0)*EV:.3f}, 2U+4Ex/3 {(f0+vx0)*EV:.3f} eV")
expo = [0.7, 1.1, 1.9, 2.6]
mol = gto.M(atom='He 0 0 0', basis={'He': [[l, [a, 1.0]] for l, a in enumerate(expo)]}, verbose=0)
kdiag = -np.einsum('ijji->i', mol.intor('int2e'))
Pg = np.array([r**(l + 1)*np.exp(-a*r*r) for l, a in enumerate(expo)])
Pg /= np.sqrt(Pg**2 @ w)[:, None]
dev = np.abs(exchange(Pg, [0, 1, 2, 3]) @ w - kdiag[[0, 1, 4, 9]]).max()
assert dev < 1e-6
print(f"s,p,d,f exchange, radial vs Gaussian integrals: max deviation {dev*EV:.1e} eV")
mol = gto.M(atom='Be 0 0 0', basis={'Be': [[0, [0.015*2.0**i, 1.0]] for i in range(24)]}, verbose=0)
S, hc, eri = mol.intor('int1e_ovlp'), mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int2e')
dm = 0*S
for it in range(80):
    F = hc + 2*np.einsum('ijkl,kl->ij', eri, dm) - np.einsum('ikjl,kl->ij', eri, dm)
    ehf, eo, co = np.sum(dm*(hc + F)), *eigh(F, S)
    dm = 0.5*dm + 0.5*co[:, :2] @ co[:, :2].T
be = scf(4, [(1, 0), (2, 0)], np.ones((1, 2)), 'kli', kinetic(), guess(4))
assert 0 < be['E'] - ehf < 2e-3 and abs(be['e'][0, 1] - eo[1]) < 2e-3
print(f"Be: E(KLI)-E(HF) {(be['E']-ehf)*EV:.4f} eV, 2s KLI {be['e'][0,1]*EV:.3f}, HF {eo[1]*EV:.3f} eV")

core = [(1, 0), (2, 0), (2, 1), (3, 0), (3, 1), (3, 2), (4, 0), (4, 1), (4, 2), (5, 0), (5, 1), (4, 3)]
for name, Z, shells, X in (('Yb', 70, core + [(6, 0)], '4f'), ('Hg', 80, core + [(5, 2), (6, 0)], '5d')):
    ls = [l for n, l in shells]
    occ = (2*np.array(ls) + 1.0)[None]
    no = len(ls)
    ix, i6 = no - 2, no - 1
    set_grid(NCOARSE)
    st = dict(v=guess(Z), R=None)
    for f6, tol in ((0.0, 1e-3), (0.5, 1e-3), (1.0, 1e-6)):
        o = occ.copy()
        o[0, i6] = f6
        st = scf(Z, shells, o, 'lda', None, st['v'], st['R'], tol)
    xc_, rv, dcoarse = np.log(r), r*st['v'][0], st['e'][0, i6] - st['e'][0, ix]
    set_grid(NFINE)
    gs = scf(Z, shells, occ, 'lda', None, (np.interp(np.log(r), xc_, rv)/r)[None])
    kin = gs['kin']
    nr = scf(Z, shells, occ, 'lda', kinetic(), gs['v'], gs['R'])
    lx = scf(Z, shells, occ, 'ldax', kin, gs['v'], gs['R'])
    pz = scf(Z, shells, occ, 'pz', kin, np.repeat(gs['v'], no, axis=0), gs['R'])
    kl = scf(Z, shells, occ, 'kli', kin, lx['v'], lx['R'])
    P = kl['R'][0]*r
    vx, const, ubar, _ = kli(P, ls, i6)
    assert np.abs((P*P*vx) @ w - ubar - const).max() < 1e-7
    assert np.abs((kli(P, ls, ix)[0] - vx + const[ix])[r < 20]).max() < 1e-6
    jt = np.searchsorted(r, 20.0)
    assert abs(r[jt]*vx[jt] + 1) < 0.02
    print(f"=== {name}, Z={Z}, X={X}; energies in eV")
    delta, removal, ts = {}, {}, {}
    for lab, a in ((X, ix), ('6s', i6)):
        P2 = (gs['R'][0, a]*r)**2
        sh, sxc, exc = self_terms(P2, XC)
        f0, vx0, vxc0 = w @ (P2*sh), w @ (P2*self_terms(P2, XONLY)[1]), w @ (P2*sxc)
        delta[a], esi = f0 + vxc0, f0/2 + w @ (P2*exc)
        n, l = shells[a]
        ep, em = [solve(kin, l, n - l - 1, -Z/r + gs['v'][0] - lam*(sh + sxc), gs['R'][0, a])[0]
                  for lam in (0.01, -0.01)]
        assert abs((ep - em)/0.02 + delta[a]) < 1e-4
        assert 0.25 < delta[a]/f0 < 0.65 and abs(esi) < delta[a]/2
        print(f"{lab}: <r> {w @ (P2*r)*ANG:.3f} angstrom, F0 {f0*EV:.2f}, 4Ex/3 {vx0*EV:.2f}, <vc> {(vxc0-vx0)*EV:.2f}")
        print(f"{lab}: delta {delta[a]*EV:.2f}, delta/F0 {delta[a]/f0:.3f}, U+Exc {esi*EV:.2f}")
        st, run = dict(v=np.repeat(gs['v'], 2, axis=0), R=np.repeat(gs['R'], 2, axis=0)), []
        for hole in (0.47, 0.53, 1.0):
            o = np.repeat(occ, 2, axis=0)
            o[0, a] -= hole
            st = scf(Z, shells, o, 'lda', kin, st['v'], st['R'])
            run.append((st['E'], st['e'][0, a]))
        ts[a], slope = 0.5*(run[0][1] + run[1][1]), (run[1][0] - run[0][0])/0.06
        removal[a], e0 = run[2][0] - gs['E'], gs['e'][0, a]
        assert abs(slope + ts[a]) < 3e-4
        assert e0 > ts[a] > run[2][1] and abs(removal[a] + ts[a]) < 0.2/EV
        assert 0 < e0 - run[2][1] < f0
        print(f"{lab}: dE/dh(1/2) {slope*EV:.3f}, eps(h=1) {run[2][1]*EV:.2f}, eps(0)-eps(1) {(e0-run[2][1])*EV:.2f}, I+eps(0) {(removal[a]+e0)*EV:.2f}")
        print(f"{lab}: PZ shift {(pz['e'][0,a]-e0)*EV:.2f}, relaxation {(pz['e'][0,a]-e0+delta[a])*EV:.2f}, KLI-xLDA shift {(kl['e'][0,a]-lx['e'][0,a])*EV:.2f}")
    rows = {'LDA nonrel': nr['e'][0], 'LDA': gs['e'][0], 'xLDA': lx['e'][0], 'PZ': pz['e'][0],
            'KLI': kl['e'][0], 'Fock expect': kl['e'][0] - const, 'eps(h=1/2)': ts,
            '-I DeltaSCF': {a: -removal[a] for a in removal}}
    D = {k: q[i6] - q[ix] for k, q in rows.items()}
    for k, q in rows.items():
        print(f"{k:12s} {X} {q[ix]*EV:7.2f}  6s {q[i6]*EV:7.2f}  D {D[k]*EV:6.2f}")
    print(f"C_{X} {const[ix]*EV:.2f}; r*vx {r[jt]*vx[jt]:.4f} a.u. at {r[jt]*ANG:.2f} angstrom")
    print(f"D change: PZ-LDA {(D['PZ']-D['LDA'])*EV:.2f}, KLI-xLDA {(D['KLI']-D['xLDA'])*EV:.2f}, DeltaSCF-LDA {(D['-I DeltaSCF']-D['LDA'])*EV:.2f}")
    print(f"D(LDA) half grid minus full grid {(dcoarse-D['LDA'])*EV:.3f}")
    assert abs(dcoarse - D['LDA']) < 0.1/EV
    assert delta[ix] > 1.3*delta[i6] and D['LDA'] < D['LDA nonrel']
    assert D['LDA'] < D['-I DeltaSCF'] and D['LDA'] < D['PZ']
    assert abs(D['KLI'] - D['xLDA']) < D['PZ'] - D['LDA']
    assert D['KLI'] < D['-I DeltaSCF'] < D['Fock expect']
    assert kl['e'][0, ix] < lx['e'][0, ix] and kl['e'][0, i6] < lx['e'][0, i6]
    if name == 'Yb':
        assert D['LDA'] < 0 < D['LDA nonrel'] and D['PZ'] > D['-I DeltaSCF']
print("all assertions hold")
```

Running it gives:

```
hartree = 27.21139 eV, bohr = 0.529177 angstrom, c = 137.0360 a.u.
log grid: 3000 points, 5.29e-06 to 18.52 angstrom
Z=80 ion 1s ZORA: grid -106089.3 eV, from Dirac -106093.6 eV
Z=80 ion 6s ZORA: grid -2565.0 eV, from Dirac -2565.0 eV
1s Z=1: U 8.504, Ex -7.294, U+Ex 1.210, 2U+4Ex/3 7.282 eV
1s Z=3: U 25.511, Ex -21.881, U+Ex 3.630, 2U+4Ex/3 21.847 eV
s,p,d,f exchange, radial vs Gaussian integrals: max deviation 2.6e-09 eV
Be: E(KLI)-E(HF) 0.0197 eV, 2s KLI -8.404, HF -8.416 eV
=== Yb, Z=70, X=4f; energies in eV
4f: <r> 0.418 angstrom, F0 32.96, 4Ex/3 -18.98, <vc> -0.90
4f: delta 13.09, delta/F0 0.397, U+Exc 1.45
4f: dE/dh(1/2) 10.346, eps(h=1) -18.42, eps(0)-eps(1) 15.12, I+eps(0) 7.21
4f: PZ shift -11.39, relaxation 1.70, KLI-xLDA shift -3.51
6s: <r> 2.050 angstrom, F0 6.35, 4Ex/3 -3.76, <vc> -0.46
6s: delta 2.13, delta/F0 0.336, U+Exc -0.03
6s: dE/dh(1/2) 6.550, eps(h=1) -9.05, eps(0)-eps(1) 4.97, I+eps(0) 2.48
6s: PZ shift -2.05, relaxation 0.08, KLI-xLDA shift -2.09
LDA nonrel   4f   -7.78  6s   -3.73  D   4.06
LDA          4f   -3.31  6s   -4.08  D  -0.77
xLDA         4f   -1.99  6s   -3.24  D  -1.25
PZ           4f  -14.69  6s   -6.13  D   8.56
KLI          4f   -5.50  6s   -5.32  D   0.17
Fock expect  4f  -14.48  6s   -5.32  D   9.16
eps(h=1/2)   4f  -10.35  6s   -6.55  D   3.80
-I DeltaSCF  4f  -10.52  6s   -6.56  D   3.96
C_4f 8.99; r*vx -0.9959 a.u. at 10.60 angstrom
D change: PZ-LDA 9.33, KLI-xLDA 1.42, DeltaSCF-LDA 4.73
D(LDA) half grid minus full grid -0.008
=== Hg, Z=80, X=5d; energies in eV
5d: <r> 0.795 angstrom, F0 16.50, 4Ex/3 -9.77, <vc> -0.70
5d: delta 6.03, delta/F0 0.365, U+Exc 0.31
5d: dE/dh(1/2) 15.530, eps(h=1) -21.38, eps(0)-eps(1) 11.30, I+eps(0) 5.52
5d: PZ shift -6.04, relaxation -0.01, KLI-xLDA shift -3.62
6s: <r> 1.418 angstrom, F0 9.18, 4Ex/3 -5.45, <vc> -0.55
6s: delta 3.18, delta/F0 0.347, U+Exc 0.03
6s: dE/dh(1/2) 10.835, eps(h=1) -14.70, eps(0)-eps(1) 7.58, I+eps(0) 3.74
6s: PZ shift -3.17, relaxation 0.01, KLI-xLDA shift -2.99
LDA nonrel   5d  -12.31  6s   -5.58  D   6.73
LDA          5d  -10.08  6s   -7.12  D   2.96
xLDA         5d   -8.74  6s   -6.02  D   2.72
PZ           5d  -16.12  6s  -10.29  D   5.82
KLI          5d  -12.37  6s   -9.01  D   3.35
Fock expect  5d  -16.39  6s   -9.01  D   7.38
eps(h=1/2)   5d  -15.53  6s  -10.84  D   4.70
-I DeltaSCF  5d  -15.60  6s  -10.86  D   4.74
C_5d 4.02; r*vx -0.9983 a.u. at 10.60 angstrom
D change: PZ-LDA 2.87, KLI-xLDA 0.63, DeltaSCF-LDA 1.78
D(LDA) half grid minus full grid -0.004
all assertions hold
```
